# Cap field in a leaky low-k bilayer under constant voltage: verification in Python

```python
# Result under test: after a voltage step V on a cap/film bilayer, the cap
# field goes from V/(dc + df*ec/ef) to V/(dc + df*sc/sf), exponentially.
# dc, df: thicknesses; ec, ef: permittivities; sc, sf: conductivities.
# Subscript c is the cap (at the cathode), f is the low-k film.
# SI units inside; fields are magnitudes. Material values are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

q, hbar, me = const.e, const.hbar, const.m_e
eps0, kB = const.epsilon_0, const.k
MVCM = 1e8                      # 1 MV/cm in V/m
V, dc, df = 10.0, 10e-9, 40e-9
kc, kf = 5.0, 2.5
ec, ef = kc * eps0, kf * eps0
ratio = 10.0
sf = 1e-15 * 100                # 1e-15 S/cm in S/m
sc = sf / ratio
T = 378.0
kT = kB * T / q                 # eV
opt_c, opt_f = 3.6, 2.0         # optical relative permittivities
barrier, barrier_high, mass = 2.0, 3.0, 0.5
E_break = 6.0 * MVCM
dEa, T_cool = 0.1, 298.0


def film_field(Ec):
    return (V - Ec * dc) / df


# Derived formulas
Ec0 = V / (dc + df * ec / ef)
Ec1 = V / (dc + df * sc / sf)
Ef0, Ef1 = film_field(Ec0), film_field(Ec1)
tau = (ec * df + ef * dc) / (sc * df + sf * dc)
charge = ec * Ec1 - ef * Ef1


def crossing_time(E):
    return tau * np.log((Ec1 - Ec0) / (Ec1 - E))


t_break = crossing_time(E_break)

# Independent calculation: potentials on a fine grid, charge free to
# appear at every node
h = 1e-9
n_cap, n_all = round(dc / h), round((dc + df) / h)
in_cap = np.arange(n_all) < n_cap


def divergence_matrix(cap_value, film_value):
    g = np.where(in_cap, cap_value, film_value) / h
    M = np.zeros((n_all + 1, n_all + 1))
    for i in range(n_all):
        M[i:i + 2, i:i + 2] += g[i] * np.array([[1, -1], [-1, 1]])
    return M[1:-1]


def static_potential(M):
    inner = np.linalg.solve(M[:, 1:-1], -M[:, -1] * V)
    return np.r_[0.0, inner, V]


M_eps = divergence_matrix(ec, ef)
M_sig = divergence_matrix(sc, sf)
start = static_potential(M_eps)
inverse = np.linalg.inv(M_eps[:, 1:-1])


def potential_rate(t, inner):
    return -inverse @ (M_sig @ np.r_[0.0, inner, V])


times = np.array([0.0, tau, t_break, 25 * tau])
run = solve_ivp(potential_rate, (0, times[-1]), start[1:-1],
                t_eval=times, rtol=1e-9, atol=1e-10)
assert run.success
grid_pot = [np.r_[0.0, run.y[:, j], V] for j in range(len(times))]
grid_E = np.array([np.diff(p) / h for p in grid_pot])
expected = Ec1 + (Ec0 - Ec1) * np.exp(-times / tau)
for fields, Ecap in zip(grid_E, expected):
    assert np.allclose(fields[in_cap], Ecap, rtol=1e-5)
    assert np.allclose(fields[~in_cap], film_field(Ecap), rtol=1e-5)
assert abs(grid_E[2, 0] / E_break - 1) < 1e-5
assert round(grid_E[0, 0] / MVCM, 2) == 1.11
assert round(grid_E[-1, 0] / MVCM, 2) == 7.14
node_charge = M_eps @ grid_pot[-1]
assert abs(node_charge[n_cap - 1] / charge - 1) < 1e-5 and charge > 0
others = np.delete(node_charge, n_cap - 1)
assert np.max(np.abs(others)) < 1e-5 * charge
# Cause of the rise: film initially removes more than the cap supplies
assert sf * grid_E[0, -1] > sc * grid_E[0, 0]


# Steady state for general current laws, and its check by time evolution
def steady_field(J_cap, J_film):
    return brentq(lambda E: J_cap(E) - J_film(film_field(E)),
                  Ec0, 0.9999 * V / dc, xtol=1.0)


def evolved_field(J_cap, J_film):
    def rate(t, y):
        E = y[0] * MVCM
        net = J_film(film_field(E)) - J_cap(E)
        return [net / (ec + ef * dc / df) / MVCM]
    r = solve_ivp(rate, (0, 1e7), [Ec0 / MVCM], method="Radau",
                  rtol=1e-7, atol=1e-9)
    assert r.success
    return r.y[0, -1] * MVCM


# Poole-Frenkel barrier lowering in eV
def lowering(E, opt):
    return np.sqrt(q * E / (np.pi * eps0 * opt))


for E, opt in ((Ec1, opt_c), (Ef1, opt_f)):
    peak = minimize_scalar(
        lambda x: q / (4 * np.pi * eps0 * opt * x * 1e-9) + E * x * 1e-9,
        bounds=(0.01, 20), method="bounded", options={"xatol": 1e-8})
    assert abs(peak.fun / lowering(E, opt) - 1) < 1e-6

# A common scale gives the film its stated conductivity at the first field
shift = lowering(Ef0, opt_f)


def pf_film(E):
    return sf * E * np.exp((lowering(E, opt_f) - shift) / kT)


def pf_cap(E, low_ratio=ratio):
    return sf / low_ratio * E * np.exp((lowering(E, opt_c) - shift) / kT)


E_pf = steady_field(pf_cap, pf_film)
assert abs(evolved_field(pf_cap, pf_film) / E_pf - 1) < 1e-4
low_c, low_f = lowering(Ec1, opt_c), lowering(Ef1, opt_f)
needed_ratio = ratio * np.exp((low_c - low_f) / kT)
E_kept = steady_field(lambda E: pf_cap(E, needed_ratio), pf_film)
assert abs(E_kept / Ec1 - 1) < 1e-6


# Tunnelling through a triangular barrier of given height in eV
def wkb_exponent(height, E):
    return (4 * np.sqrt(2 * mass * me) * (q * height)**1.5
            / (3 * hbar * q * E))


def tunnel_current(E, phi, thermal):
    # energy is measured from the cathode Fermi level, in eV
    energy = np.linspace(-1.5, phi + 0.5, 8001)
    pass_prob = np.exp(-wkb_exponent(np.maximum(phi - energy, 0), E))
    supply = thermal * np.logaddexp(0, -energy / thermal)
    integral = trapezoid(pass_prob * supply, energy) * q**2
    return q * me / (2 * np.pi**2 * hbar**3) * integral


width = barrier / Ec1
action = quad(lambda u: 2 * width / hbar
              * np.sqrt(2 * mass * me * q * barrier * (1 - u)), 0, 1)[0]
assert abs(action / wkb_exponent(barrier, Ec1) - 1) < 1e-7
cold_form = (q**3 * Ec1**2 / (16 * np.pi**2 * hbar * mass * q * barrier)
             * np.exp(-wkb_exponent(barrier, Ec1)))
cold_sum = tunnel_current(Ec1, barrier, kB * 20 / q)
# The closed form linearizes the exponent in energy: a few percent error
assert abs(cold_sum / cold_form - 1) < 0.08


def ohmic_film(E):
    return sf * E


E_tun = []
for phi in (barrier, barrier_high):
    def cap_total(E, phi=phi):
        return sc * E + tunnel_current(E, phi, kT)
    root = steady_field(cap_total, ohmic_film)
    assert abs(evolved_field(cap_total, ohmic_film) / root - 1) < 1e-4
    assert root * dc > phi      # triangle ends inside the cap
    E_tun.append(root)
J_ohm = sc * Ec1
J_tun = tunnel_current(Ec1, barrier, kT)

# Breakdown voltage in the steady state and effect of cooling
V_limit = E_break * (dc + df * sc / sf)
limit_pot = static_potential(M_sig) * V_limit / V
assert abs((limit_pot[1] - limit_pot[0]) / h / E_break - 1) < 1e-8
ratio_cool = ratio * np.exp(dEa * q / kB * (1 / T_cool - 1 / T))
E_cool = V / (dc + df / ratio_cool)
cool_pot = static_potential(divergence_matrix(sf / ratio_cool, sf))
assert abs((cool_pot[1] - cool_pot[0]) / h / E_cool - 1) < 1e-8


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Applied voltage", V, "V", ".1f")
show("Cap thickness", dc * 1e9, "nm", ".0f")
show("Film thickness", df * 1e9, "nm", ".0f")
show("Cap relative permittivity", kc, "", ".1f")
show("Film relative permittivity", kf, "", ".1f")
show("Conductivity ratio film/cap", ratio, "", ".1f")
show("Film conductivity (rough)", sf / 100, "S/cm", ".2e")
show("Cap conductivity", sc / 100, "S/cm", ".2e")
show("Temperature", T, "K", ".0f")
show("Thermal energy kT", kT, "eV", ".4f")
show("Initial equivalent thickness", V / Ec0 * 1e9, "nm", ".1f")
show("Final equivalent thickness", V / Ec1 * 1e9, "nm", ".1f")
show("Initial cap field", Ec0 / MVCM, "MV/cm")
show("Initial film field", Ef0 / MVCM, "MV/cm")
show("Final cap field", Ec1 / MVCM, "MV/cm")
show("Final film field", Ef1 / MVCM, "MV/cm")
show("Grid initial cap field", grid_E[0, 0] / MVCM, "MV/cm")
show("Grid final cap field", grid_E[-1, 0] / MVCM, "MV/cm")
show("Cap field rise factor", Ec1 / Ec0)
show("Final cap voltage", Ec1 * dc, "V")
show("Final film voltage", Ef1 * df, "V")
show("Initial cap conduction current", sc * Ec0 / 1e4, "A/cm2", ".3e")
show("Initial film conduction current", sf * Ef0 / 1e4, "A/cm2", ".3e")
show("Final ohmic current", J_ohm / 1e4, "A/cm2", ".3e")
show("Final interface charge", charge * 100, "uC/cm2")
show("Interface charges per area", charge / q / 1e4, "1/cm2", ".3e")
show("Time constant", tau, "s", ".0f")
show("Cap field after one time constant", expected[1] / MVCM, "MV/cm")
show("Cap optical permittivity (rough)", opt_c, "", ".1f")
show("Film optical permittivity (rough)", opt_f, "", ".1f")
show("PF lowering in cap at final field", low_c, "eV")
show("PF lowering in film at final field", low_f, "eV")
show("PF cap field, low-field ratio ten", E_pf / MVCM, "MV/cm")
show("PF low-field ratio needed for ohmic result", needed_ratio, "", ".2e")
show("Cathode barrier (rough)", barrier, "eV", ".1f")
show("Tunnelling mass (rough)", mass, "electron masses", ".1f")
show("WKB exponent at final cap field", wkb_exponent(barrier, Ec1), "", ".2f")
show("Tunnel current at final cap field", J_tun / 1e4, "A/cm2", ".2e")
show("Tunnel/ohmic current ratio", J_tun / J_ohm, "", ".2e")
show("Steady cap field with tunnelling", E_tun[0] / MVCM, "MV/cm")
show("Ohmic time to reach that field", crossing_time(E_tun[0]), "s", ".0f")
show("Higher cathode barrier", barrier_high, "eV", ".1f")
show("Steady cap field, higher barrier", E_tun[1] / MVCM, "MV/cm")
show("Cap breakdown field (rough)", E_break / MVCM, "MV/cm", ".1f")
show("Ohmic time to breakdown field", t_break, "s", ".0f")
show("Voltage for final field at breakdown", V_limit, "V", ".2f")
show("Activation energy, cap minus film (rough)", dEa, "eV", ".2f")
show("Cooler temperature", T_cool, "K", ".0f")
show("Conductivity ratio when cooler", ratio_cool, "", ".2f")
show("Final ohmic cap field when cooler", E_cool / MVCM, "MV/cm")
print("PASS")
```

It prints:

```
Applied voltage: 10.0 V
Cap thickness: 10 nm
Film thickness: 40 nm
Cap relative permittivity: 5.0
Film relative permittivity: 2.5
Conductivity ratio film/cap: 10.0
Film conductivity (rough): 1.00e-15 S/cm
Cap conductivity: 1.00e-16 S/cm
Temperature: 378 K
Thermal energy kT: 0.0326 eV
Initial equivalent thickness: 90.0 nm
Final equivalent thickness: 14.0 nm
Initial cap field: 1.111 MV/cm
Initial film field: 2.222 MV/cm
Final cap field: 7.143 MV/cm
Final film field: 0.714 MV/cm
Grid initial cap field: 1.111 MV/cm
Grid final cap field: 7.143 MV/cm
Cap field rise factor: 6.429
Final cap voltage: 7.143 V
Final film voltage: 2.857 V
Initial cap conduction current: 1.111e-10 A/cm2
Initial film conduction current: 2.222e-09 A/cm2
Final ohmic current: 7.143e-10 A/cm2
Final interface charge: 3.004 uC/cm2
Interface charges per area: 1.875e+13 1/cm2
Time constant: 1423 s
Cap field after one time constant: 4.924 MV/cm
Cap optical permittivity (rough): 3.6
Film optical permittivity (rough): 2.0
PF lowering in cap at final field: 1.069 eV
PF lowering in film at final field: 0.454 eV
PF cap field, low-field ratio ten: 3.418 MV/cm
PF low-field ratio needed for ohmic result: 1.61e+09
Cathode barrier (rough): 2.0 eV
Tunnelling mass (rough): 0.5 electron masses
WKB exponent at final cap field: 19.13
Tunnel current at final cap field: 5.52e-01 A/cm2
Tunnel/ohmic current ratio: 7.73e+08
Steady cap field with tunnelling: 3.452 MV/cm
Ohmic time to reach that field: 699 s
Higher cathode barrier: 3.0 eV
Steady cap field, higher barrier: 6.243 MV/cm
Cap breakdown field (rough): 6.0 MV/cm
Ohmic time to breakdown field: 2367 s
Voltage for final field at breakdown: 8.40 V
Activation energy, cap minus film (rough): 0.10 eV
Cooler temperature: 298 K
Conductivity ratio when cooler: 22.80
Final ohmic cap field when cooler: 8.507 MV/cm
PASS
```
